# Size and binding energy of the Wannier-Mott exciton in GaAs: verification in Python

```python
"""Wannier-Mott exciton in GaAs: the ground state of
    H = -hbar^2 Laplacian/(2 mu) - e^2/(4 pi eps0 eps r)
has Bohr radius a = 4 pi eps0 eps hbar^2/(mu e^2) and binding energy
R = hbar^2/(2 mu a^2).  mu: reduced mass, eps: relative permittivity,
r: electron-hole distance, a_L: cubic lattice constant (fcc lattice).
The number of primitive cells in a sphere of radius a is also tested.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

mass_ratio = 0.058
eps = 12.9
lattice_nm = 0.57          # rough input

# Derived formulas, evaluated in SI
mu = mass_ratio * const.m_e
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * eps)   # J m
bohr = const.hbar**2 / (mu * coulomb)
rydberg = const.hbar**2 / (2 * mu * bohr**2)
bohr_nm = bohr * 1e9
rydberg_mev = rydberg / const.e * 1e3


def probability_inside(x):
    """Ground-state probability of r < x*a."""
    return 1 - np.exp(-2 * x) * (1 + 2 * x + 2 * x**2)


x90 = brentq(lambda x: probability_inside(x) - 0.9, 0.1, 10)
cell_nm3 = lattice_nm**3 / 4
sphere_nm3 = 4 * np.pi * bohr_nm**3 / 3
cells = sphere_nm3 / cell_nm3
cells90 = cells * x90**3

# Test: direct diagonalization of the radial problem, in meV and nm.
# The second-order grid has relative errors of order (step/a)^2.
kinetic = const.hbar**2 / (2 * mu) / const.e * 1e3 * 1e18    # meV nm^2
attraction = coulomb / const.e * 1e3 * 1e9                   # meV nm
step = 0.2
r = step * np.arange(1, 1250)
diagonal = 2 * kinetic / step**2 - attraction / r
off_diagonal = np.full(len(r) - 1, -kinetic / step**2)
energy, vector = eigh_tridiagonal(diagonal, off_diagonal,
                                  select='i', select_range=(0, 0))
u = vector[:, 0] / np.sqrt(step * np.sum(vector[:, 0]**2))
grid_binding = -energy[0]
grid_radius = 1 / (step * np.sum(u**2 / r))
u_padded = np.concatenate(([0.0], u, [0.0]))
grid_k2 = np.sum(np.diff(u_padded)**2) / step
r_zero = np.concatenate(([0.0], r))
cumulative = cumulative_trapezoid(u_padded[:-1]**2, r_zero, initial=0)
grid_p1 = np.interp(bohr_nm, r_zero, cumulative)
grid_p90 = np.interp(x90 * bohr_nm, r_zero, cumulative)
assert abs(grid_binding / rydberg_mev - 1) < 5e-4
assert abs(grid_radius / bohr_nm - 1) < 1e-3
assert abs(grid_k2 * bohr_nm**2 - 1) < 1e-3
assert abs(grid_p1 - probability_inside(1.0)) < 1e-3
assert abs(grid_p90 - 0.9) < 1e-3

# Test: scaling from the tabulated hydrogen values
hydrogen_ev = const.value('Rydberg constant times hc in eV')
hydrogen_nm = const.value('Bohr radius') * 1e9
assert abs(hydrogen_ev * 1e3 * mass_ratio / eps**2 / rydberg_mev - 1) < 1e-7
assert abs(hydrogen_nm * eps / mass_ratio / bohr_nm - 1) < 1e-7

# Test: momentum-space equation, k in 1/a, energy in hbar^2/(mu a^2).
# The angular integral over 1/|k-k'|^2 gives the logarithm.
for k in (0.7, 2.0):
    def integrand(q):
        return q / (1 + q*q)**2 * np.log((k + q) / abs(k - q))
    integral = quad(integrand, 0, k)[0] + quad(integrand, k, np.inf)[0]
    left = (k*k / 2 + 0.5) / (1 + k*k)**2
    assert abs(integral / (np.pi * k) - left) < 1e-6

# Test: separation of the centre of mass, on a mixed polynomial
xe, xh, X, x = sp.symbols('xe xh X x', real=True)
me, mh = sp.symbols('me mh', positive=True)
trial = X**3 * x**2 + X * x**4 + X**2 * x**3
to_particles = {X: (me * xe + mh * xh) / (me + mh), x: xe - xh}
particle_form = trial.subs(to_particles, simultaneous=True)
two_body = (sp.diff(particle_form, xe, 2) / me
            + sp.diff(particle_form, xh, 2) / mh)
separated = (sp.diff(trial, X, 2) / (me + mh)
             + sp.diff(trial, x, 2) * (me + mh) / (me * mh))
separated = separated.subs(to_particles, simultaneous=True)
assert sp.simplify(two_body - separated) == 0

# Test: completed-square identity for a non-spherical trial function
s, b = sp.symbols('s b', positive=True)
c = sp.symbols('c', real=True)                # cosine of polar angle
psi = (1 + s * c) * sp.exp(-s**2)
radial = sp.diff(psi, s)
angular = (1 - c**2) * sp.diff(psi, c)**2 / s**2


def space_integral(f):
    over_angle = sp.integrate(sp.expand(f * s**2), (c, -1, 1))
    return 2 * sp.pi * sp.integrate(sp.expand(over_angle), (s, 0, sp.oo))


square = space_integral((radial + psi / b)**2 + angular)
pieces = (space_integral(radial**2 + angular)
          - 2 / b * space_integral(psi**2 / s)
          + space_integral(psi**2) / b**2)
assert sp.simplify(square - pieces) == 0

# Test: explicit count of fcc points (i+j+k even, in units of a_L/2).
# The discrete surface permits a deviation well below one percent.
radius_half = 2 * bohr_nm / lattice_nm
n = np.arange(-int(radius_half) - 1, int(radius_half) + 2)
i, j, l = np.meshgrid(n, n, n, indexing='ij')
inside = (i*i + j*j + l*l <= radius_half**2) & ((i + j + l) % 2 == 0)
counted = int(np.sum(inside))
assert abs(counted / cells - 1) < 0.01

zone_nm = np.sqrt(3) * np.pi / lattice_nm
k_ratio = 1 / (bohr_nm * zone_nm)
assert k_ratio < 0.05

# Test: the values claimed in the exercise
assert round(rydberg_mev, 1) == 4.7 and round(bohr_nm) == 12

print(f"Reduced mass / electron mass: {mass_ratio:.3f}")
print(f"Reduced mass: {mu:.4e} kg")
print(f"Relative permittivity: {eps:.1f}")
print(f"Lattice constant (rough input): {lattice_nm:.2f} nm")
print(f"Reduced Planck constant: {const.hbar:.6e} J s")
print(f"Elementary charge: {const.e:.6e} C")
print(f"Vacuum permittivity: {const.epsilon_0:.6e} F/m")
print(f"Electron mass: {const.m_e:.6e} kg")
print(f"Screened e^2/(4 pi eps0 eps): {coulomb:.4e} J m")
print(f"Hydrogen Rydberg energy: {hydrogen_ev:.4f} eV")
print(f"Hydrogen Bohr radius: {hydrogen_nm:.6f} nm")
print(f"Energy scale factor mu/(m0 eps^2): {mass_ratio/eps**2:.4e}")
print(f"Length scale factor eps m0/mu: {eps/mass_ratio:.2f}")
print(f"Exciton Bohr radius: {bohr:.4e} m = {bohr_nm:.2f} nm")
print(f"Exciton Rydberg: {rydberg:.4e} J = {rydberg_mev:.3f} meV")
print(f"Grid binding energy: {grid_binding:.3f} meV")
print(f"Grid radius 1/<1/r>: {grid_radius:.2f} nm")
print(f"Exciton Rydberg / k_B: {rydberg/const.k:.1f} K")
print(f"Bohr radius / lattice constant: {bohr_nm/lattice_nm:.1f}")
print(f"Primitive cell volume: {cell_nm3:.4f} nm^3")
print(f"Volume of sphere of radius a: {sphere_nm3:.0f} nm^3")
print(f"Primitive cells in sphere (volume ratio): {cells:.3e}")
print(f"Primitive cells in sphere (point count): {counted}")
print(f"Conventional cubic cells in sphere: {cells/4:.3e}")
print(f"Probability inside radius a: {probability_inside(1.0):.4f}")
print(f"Radius holding 90% / Bohr radius: {x90:.3f}")
print(f"Radius holding 90%: {x90*bohr_nm:.1f} nm")
print(f"Primitive cells in 90% sphere: {cells90:.2e}")
print(f"Typical wave number 1/a: {1/bohr_nm:.4f} nm^-1")
print(f"Nearest zone boundary: {zone_nm:.2f} nm^-1")
print(f"Typical wave number / zone boundary: {k_ratio:.4f}")
print("verified")
```

Running it gives:

```
Reduced mass / electron mass: 0.058
Reduced mass: 5.2834e-32 kg
Relative permittivity: 12.9
Lattice constant (rough input): 0.57 nm
Reduced Planck constant: 1.054572e-34 J s
Elementary charge: 1.602177e-19 C
Vacuum permittivity: 8.854188e-12 F/m
Electron mass: 9.109384e-31 kg
Screened e^2/(4 pi eps0 eps): 1.7884e-29 J m
Hydrogen Rydberg energy: 13.6057 eV
Hydrogen Bohr radius: 0.052918 nm
Energy scale factor mu/(m0 eps^2): 3.4854e-04
Length scale factor eps m0/mu: 222.41
Exciton Bohr radius: 1.1770e-08 m = 11.77 nm
Exciton Rydberg: 7.5977e-22 J = 4.742 meV
Grid binding energy: 4.742 meV
Grid radius 1/<1/r>: 11.77 nm
Exciton Rydberg / k_B: 55.0 K
Bohr radius / lattice constant: 20.6
Primitive cell volume: 0.0463 nm^3
Volume of sphere of radius a: 6829 nm^3
Primitive cells in sphere (volume ratio): 1.475e+05
Primitive cells in sphere (point count): 147437
Conventional cubic cells in sphere: 3.688e+04
Probability inside radius a: 0.3233
Radius holding 90% / Bohr radius: 2.661
Radius holding 90%: 31.3 nm
Primitive cells in 90% sphere: 2.78e+06
Typical wave number 1/a: 0.0850 nm^-1
Nearest zone boundary: 9.55 nm^-1
Typical wave number / zone boundary: 0.0089
verified
```
